# Why type-II overlap changes gain and emission but not transparency density: a numerical check

```python
# Result under test: in a type-II quantum well with fixed subband energies and
# masses, gain and radiative rate scale with the squared envelope overlap O2,
# while the transparency sheet density does not depend on O2.
# Symbols: F_e, F_h = quasi-Fermi levels measured into each band from its ground
# subband; edge = lowest transition energy; shift = distance of well centres.
# Lengths are in nm, energies in eV, sheet densities in cm^-2 unless stated.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, m0, c, eps0 = sc.e, sc.hbar, sc.m_e, sc.c, sc.epsilon_0
HB2 = hbar**2 / (2 * m0) / q * 1e18          # hbar^2/(2 m0), eV nm^2
DOS = 1e14 / (2 * np.pi * HB2)               # m0/(pi hbar^2), cm^-2 eV^-1

# Round model parameters
T = 300.0
KT = sc.k * T / q
WIDTH_E, WIDTH_H = 4.0, 3.0
DEPTH = 0.35                                 # both band offsets
BARRIER_GAP = 1.30
ME, MHZ, MH = 0.05, 0.40, 0.15               # electron, hole along z, hole in plane
MR = ME * MH / (ME + MH)
INDEX, EPS_R = 3.4, 13.0
KANE = 25.0                                  # 2 P^2/m0
MODE_WIDTH = 300.0
N_WORK = 2e12
G_TARGET = 5.0                               # cm^-1
HALF_BOX = 20.0


def states(potential, mass, count, dz):
    t = HB2 / (mass * dz**2)
    e, v = eigh_tridiagonal(potential + 2 * t, -t * np.ones(len(potential) - 1),
                            select='i', select_range=(0, count - 1))
    return e, v / np.sqrt(dz)


def profiles(shift, dz):
    z = (np.arange(int(round(2 * HALF_BOX / dz))) + 0.5) * dz - HALF_BOX
    vc = np.where(abs(z) < WIDTH_E / 2, 0.0, DEPTH)
    vh = np.where(abs(z - shift) < WIDTH_H / 2, 0.0, DEPTH)
    return z, vc, vh


def structure(shift, dz=0.1):
    z, vc, vh = profiles(shift, dz)
    ee, fe = states(vc, ME, 2, dz)
    eh, fh = states(vh, MHZ, 3, dz)
    o2 = np.array([(np.sum(fe[:, 0] * fh[:, j]) * dz)**2 for j in range(2)])
    return dict(z=z, ee=ee, eh=eh, fe=fe[:, 0], fh=fh[:, 0], o2=o2)


touch = (WIDTH_E + WIDTH_H) / 2
names = ['concentric', 'touching', '1 nm spacer']
shifts = [0.0, touch, touch + 1.0]
wells = [structure(s) for s in shifts]
for w in wells:                              # spectra are unaffected by sliding
    assert np.allclose(w['ee'][0], wells[0]['ee'][0], atol=1e-7)
    assert np.allclose(w['eh'][:2], wells[0]['eh'][:2], atol=1e-7)
    assert w['ee'][1] > DEPTH and w['eh'][1] < DEPTH < w['eh'][2]
E1, H1 = wells[0]['ee'][0], wells[0]['eh'][0]
H_REL = wells[0]['eh'][:2] - H1
EDGE = BARRIER_GAP - 2 * DEPTH + E1 + H1


# Finite-well matching condition and closed-form envelopes
def matched_well(width, mass):
    r = np.sqrt(mass * DEPTH / HB2) * width / 2
    a = brentq(lambda x: x * np.sin(x) - np.sqrt(max(r * r - x * x, 0)) * np.cos(x),
               1e-6, min(r, np.pi / 2))
    k, kap = 2 * a / width, 2 * np.sqrt(r * r - a * a) / width
    amp = 1 / np.sqrt(width / 2 + 1 / kap)

    def envelope(x):
        x = abs(x)
        tail = np.cos(a) * np.exp(-kap * np.maximum(x - width / 2, 0))
        return amp * np.where(x < width / 2, np.cos(k * x), tail)
    return HB2 * k * k / mass, kap, envelope


e_match, kappa_e, env_e = matched_well(WIDTH_E, ME)
h_match, kappa_h, env_h = matched_well(WIDTH_H, MHZ)
assert abs(e_match - E1) < 5e-4 and abs(h_match - H1) < 5e-4
fine = np.linspace(-HALF_BOX, HALF_BOX, 40001)
for s, w in zip(shifts, wells):
    o2_closed = trapezoid(env_e(fine) * env_h(fine - s), fine)**2
    assert abs(o2_closed / w['o2'][0] - 1) < 0.01
far = [structure(touch + s)['o2'][0] for s in (4.0, 5.0)]
assert abs(far[1] / far[0] / np.exp(-2 * kappa_e) - 1) < 0.03

# Momentum matrix element of complete wavefunctions (envelope times a rapidly
# varying Bloch function) against Bloch element times envelope overlap
q_bloch = 2 * np.pi / 0.56
zz = np.arange(-18, 18, 0.004)
for w in wells:
    psi_e = CubicSpline(w['z'], w['fe'])(zz) * np.sqrt(2) * np.cos(q_bloch * zz)
    psi_h = CubicSpline(w['z'], w['fh'])(zz) * np.sqrt(2) * np.sin(q_bloch * zz)
    element = abs(trapezoid(psi_h * np.gradient(psi_e, zz), zz)) / q_bloch
    assert abs(element / np.sqrt(w['o2'][0]) - 1) < 0.01

# Optical prefactors at the edge, for unit overlap
omega = EDGE * q / hbar
P2 = m0 * KANE * q / 2
cross = np.pi * q**2 / (INDEX * c * eps0 * m0**2 * omega)
GAIN0 = cross * (P2 / 2) * (MR * DOS * 1e4 / q) / (MODE_WIDTH * 1e-9) / 100
W0 = INDEX * omega * q**2 * P2 / (3 * np.pi * eps0 * m0**2 * hbar * c**3)
# Emission rate rebuilt from the gain cross-section and the photon mode density,
# with the polarization average done numerically for the dipole (1, i, 0)/sqrt(2)
ct = (np.arange(2000) + 0.5) / 1000 - 1
average = np.mean(1 - (1 - ct**2) / 2) / 2
W_modes = INDEX**2 * omega**2 / (np.pi**2 * c**2 * hbar) * cross * P2 * average
assert abs(W_modes / W0 - 1) < 1e-5


def density(F, levels, mass, kt=KT):
    return mass * DOS * kt * np.sum(np.logaddexp(0, (F - np.asarray(levels)) / kt))


def fermi(n):
    F_e = brentq(lambda F: density(F, [0], ME) - n, -1, 3)
    F_h = brentq(lambda F: density(F, H_REL, MH) - n, -1, 3)
    return F_e, F_h


def occupations(eps, F_e, F_h, j):
    fe = expit((F_e - eps * MR / ME) / KT)
    fh = expit((F_h - H_REL[j] - eps * MR / MH) / KT)
    return fe, fh


def gain(x, n, o2):                          # x = photon energy minus edge
    F_e, F_h = fermi(n)
    total = 0.0
    for j in range(2):
        eps = x - H_REL[j]
        fe, fh = occupations(eps, F_e, F_h, j)
        total = total + np.where(eps >= 0, o2[j] * (fe + fh - 1), 0.0)
    return GAIN0 * EDGE / (EDGE + x) * total


X = np.linspace(0, 0.3, 1501)
EPS = np.linspace(0, 1.5, 7501)


def peak_gain(n, o2):
    return np.max(gain(X, n, o2))


def radiative(n, o2):                        # cm^-2 s^-1
    F_e, F_h = fermi(n)
    total = 0.0
    for j in range(2):
        fe, fh = occupations(EPS, F_e, F_h, j)
        rate = W0 * (EDGE + H_REL[j] + EPS) / EDGE
        total += o2[j] * MR * DOS * trapezoid(rate * fe * fh, EPS)
    return total


# Explicit sum over in-plane states of a large periodic square
side = 4000.0
kk = 2 * np.pi / side * np.arange(-600, 601)
k2 = kk[:, None]**2 + kk[None, :]**2
F_e, F_h = fermi(N_WORK)
fe = expit((F_e - HB2 * k2 / ME) / KT)
fh = expit((F_h - HB2 * k2 / MH) / KT)
pair = HB2 * k2 / MR
unit = 2 / side**2 * 1e14
assert abs(unit * fe.sum() / N_WORK - 1) < 0.005
window = (pair > 0.01) & (pair < 0.02)
counted = unit * np.sum((fe + fh - 1)[window]) / 0.01
xs = np.linspace(0.01, 0.02, 201)
from_gain = np.mean(gain(xs, N_WORK, [1, 0]) * (EDGE + xs) / EDGE) / GAIN0 * MR * DOS
assert abs(counted / from_gain - 1) < 0.01
summed_rate = unit * np.sum(W0 * (1 + pair / EDGE) * fe * fh)
assert abs(summed_rate / radiative(N_WORK, [1, 0]) - 1) < 0.005
del k2, fe, fh, pair, window


# Transparency: closed single-subband condition, and neutrality with levels
def transparency(mass_e=ME, mass_h=MH, levels=(0.0,), kt=KT):
    F = brentq(lambda f: density(f, [0], mass_e, kt)
               - density(-f, levels, mass_h, kt), -1, 1)
    return density(F, [0], mass_e, kt)


u = brentq(lambda v: ME * np.log1p(v) - MH * np.log1p(1 / v), 1e-4, 1e4)
n_closed = ME * DOS * KT * np.log1p(u)
n_tr = [brentq(lambda n: peak_gain(n, w['o2']), 1e11, 5e12) for w in wells]
assert np.ptp(n_tr) / n_tr[0] < 1e-6
assert abs(n_tr[0] / transparency(levels=H_REL) - 1) < 1e-6
assert abs(n_tr[0] / n_closed - 1) < 0.01   # second hole subband is neglected
# With both subband pairs active, the gain zero still sits at the Fermi separation
F4 = sum(fermi(4e12))
assert F4 > H_REL[1] + 0.02
for w in wells:
    zero = brentq(lambda x: float(gain(x, 4e12, w['o2'])), H_REL[1] + 0.005, 0.6)
    assert abs(zero - F4) < 1e-8

# Low-density bimolecular coefficient
B = [w['o2'][0] * W0 * (1 + KT / EDGE) / (DOS * KT * (ME + MH)) for w in wells]
for b, w in zip(B, wells):
    assert abs(radiative(1e9, w['o2']) / (b * 1e18) - 1) < 0.01

G = [peak_gain(N_WORK, w['o2']) for w in wells]
R = [radiative(N_WORK, w['o2']) for w in wells]
R_tr = [radiative(n, w['o2']) for n, w in zip(n_tr, wells)]
n_th = [brentq(lambda n: peak_gain(n, w['o2']) - G_TARGET, n_tr[0], 1e13)
        for w in wells]
for i in (1, 2):
    ratio = wells[i]['o2'][0] / wells[0]['o2'][0]
    assert abs(G[i] / G[0] / ratio - 1) < 0.02
    assert abs(R[i] / R[0] / ratio - 1) < 0.02
assert n_th[0] < n_th[1] < n_th[2]


# Neglected effects: electrostatic attraction of the separated charge sheets
def hartree(shift, n, dz=0.1):
    z, vc, vh = profiles(shift, dz)
    bend = np.zeros_like(z)                  # electron potential energy
    for _ in range(60):
        ee, fe = states(vc + bend, ME, 1, dz)
        eh, fh = states(vh - bend, MHZ, 2, dz)
        source = q / eps0 * 1e9 / EPS_R * n * 1e-14 * (fh[:, 0]**2 - fe[:, 0]**2)
        field = np.cumsum(source) * dz
        new = np.concatenate([[0], np.cumsum(field[:-1]) * dz])
        change = np.max(abs(new - bend))
        bend = 0.5 * bend + 0.5 * new
    assert change < 1e-6
    return (ee[0] + eh[0] - E1 - H1, (np.sum(fe[:, 0] * fh[:, 0]) * dz)**2,
            eh[1] - eh[0])


bent_tr, bent_work = hartree(touch, n_tr[1]), hartree(touch, N_WORK)
assert bent_work[0] > bent_tr[0] > 0
assert bent_work[1] > bent_tr[1] > wells[1]['o2'][0]
n_bent = transparency(levels=[0, bent_tr[2]])

GAMMA = 0.005                                # Lorentzian half width


def broadened(n, o2):
    line = GAMMA / np.pi / (EPS**2 + GAMMA**2)
    return trapezoid(line * gain(EPS, n, o2), EPS)


n_broad = [brentq(lambda n: broadened(n, w['o2']), n_tr[0], 1e13) for w in wells]
mass_factor = 1 + 2 * E1 / (BARRIER_GAP - DEPTH)
n_mass = transparency(mass_e=ME * mass_factor, levels=H_REL)
n_hot = transparency(levels=H_REL, kt=KT * 350 / T)
n_light = transparency(mass_h=0.05, levels=H_REL)
n_close = transparency(levels=[0, 0.02])
assert n_light < 0.9 * n_tr[0] and n_close > 1.05 * n_tr[0]
N3D = 2 * (ME * m0 * sc.k * T / (2 * np.pi * hbar**2))**1.5 * 1e-6
leak = N3D * 100e-7 * np.exp((fermi(N_WORK)[0] - (DEPTH - E1)) / KT)
AUGER = 1e-28                                # rough coefficient, cm^6/s
J_auger = q * AUGER * n_tr[0]**3 / ((WIDTH_E + WIDTH_H) * 1e-7)**2
half = structure(touch, 0.05)
d_edge = half['ee'][0] + half['eh'][0] - E1 - H1
d_o2 = half['o2'][0] / wells[1]['o2'][0] - 1

print(f"Temperature {T:.0f} K, kT = {KT*1e3:.2f} meV")
print(f"Well widths: electron {WIDTH_E} nm, hole {WIDTH_H} nm")
print(f"Band offsets {DEPTH} eV each, barrier gap {BARRIER_GAP:.2f} eV")
print(f"Masses/m0: electron {ME}, hole z {MHZ}, hole in-plane {MH}")
print(f"Reduced in-plane mass/m0 {MR:.4f}")
print(f"Index {INDEX}, permittivity {EPS_R}, Kane energy {KANE} eV")
print(f"Optical mode width {MODE_WIDTH:.0f} nm")
print(f"Electron level {E1:.4f} eV, hole level {H1:.4f} eV")
print(f"Second hole level above first {H_REL[1]:.4f} eV")
print(f"Transition edge {EDGE:.4f} eV = {sc.h*c/q/EDGE*1e9:.0f} nm")
print(f"Envelope decay: electron {kappa_e:.3f}, hole {kappa_h:.3f} nm^-1")
print(f"O2 factor per extra nm of thick spacer {far[1]/far[0]:.3f}")
print(f"Unit-overlap full-inversion modal gain {GAIN0:.1f} cm^-1")
print(f"Unit-overlap emission rate per pair {W0:.3e} s^-1")
print(f"Working density {N_WORK:.2e} cm^-2")
print(f"  F_e = {F_e*1e3:.1f} meV, F_h = {F_h*1e3:.1f} meV")
print(f"  edge inversion f_c-f_v = {expit(F_e/KT)+expit(F_h/KT)-1:.4f}")
for i, name in enumerate(names):
    print(f"{name}: centre distance {shifts[i]:.1f} nm, O2 = {wells[i]['o2'][0]:.4f}")
    print(f"  at working density: peak modal gain {G[i]:.2f} cm^-1")
    print(f"  radiative rate {R[i]:.3e} cm^-2 s^-1, lifetime {N_WORK/R[i]*1e9:.2f} ns")
    print(f"  low-density B = {B[i]:.3e} cm^2/s")
    print(f"  transparency density {n_tr[i]:.4e} cm^-2")
    print(f"  radiative transparency current {q*R_tr[i]:.3f} A/cm^2")
    print(f"  density for {G_TARGET:.0f} cm^-1 gain {n_th[i]:.3e} cm^-2")
print(f"Closed transparency solution u = {u:.4f}, n = {n_closed:.4e} cm^-2")
print(f"Control, hole mass 0.05: n_tr = {n_light:.3e} cm^-2")
print(f"Control, hole spacing 20 meV: n_tr = {n_close:.3e} cm^-2")
print("Charge bending, touching wells:")
print(f"  at transparency: shift {bent_tr[0]*1e3:.1f} meV, O2 {bent_tr[1]:.4f}")
print(f"  at working density: shift {bent_work[0]*1e3:.1f} meV, O2 {bent_work[1]:.4f}")
print(f"  n_tr with bent-well hole spacing {n_bent:.4e} cm^-2")
print(f"Finished gain spectrum convolved with Lorentzian, half width {GAMMA*1e3:.0f} meV, zero at edge photon (spread between wells is an artefact of this shortcut):")
for name, n in zip(names, n_broad):
    print(f"  {name}: {n:.4e} cm^-2")
print(f"Rough uniform nonparabolic mass factor {mass_factor:.3f}: n_tr = {n_mass:.3e} cm^-2")
print(f"At 350 K: n_tr = {n_hot:.3e} cm^-2")
print(f"Electrons in 100 nm barrier at working density {leak:.2e} cm^-2")
print(f"Auger current at transparency, charge separation ignored: {J_auger:.2f} A/cm^2 (rough C {AUGER:.0e} cm^6/s)")
print(f"Grid 0.1 to 0.05 nm: edge {d_edge*1e3:.3f} meV, touching O2 {d_o2*100:.3f} %")
assert abs(d_edge) < 1e-3 and abs(d_o2) < 0.01
print("OK")
```

It prints:

```
Temperature 300 K, kT = 25.85 meV
Well widths: electron 4.0 nm, hole 3.0 nm
Band offsets 0.35 eV each, barrier gap 1.30 eV
Masses/m0: electron 0.05, hole z 0.4, hole in-plane 0.15
Reduced in-plane mass/m0 0.0375
Index 3.4, permittivity 13.0, Kane energy 25.0 eV
Optical mode width 300 nm
Electron level 0.1448 eV, hole level 0.0565 eV
Second hole level above first 0.1564 eV
Transition edge 0.8013 eV = 1547 nm
Envelope decay: electron 0.519, hole 1.755 nm^-1
O2 factor per extra nm of thick spacer 0.354
Unit-overlap full-inversion modal gain 263.0 cm^-1
Unit-overlap emission rate per pair 9.851e+08 s^-1
Working density 2.00e+12 cm^-2
  F_e = 95.1 meV, F_h = 22.8 meV
  edge inversion f_c-f_v = 0.6828
concentric: centre distance 0.0 nm, O2 = 0.7894
  at working density: peak modal gain 141.73 cm^-1
  radiative rate 8.947e+20 cm^-2 s^-1, lifetime 2.24 ns
  low-density B = 3.717e-04 cm^2/s
  transparency density 6.1993e+11 cm^-2
  radiative transparency current 19.123 A/cm^2
  density for 5 cm^-1 gain 6.442e+11 cm^-2
touching: centre distance 3.5 nm, O2 = 0.1141
  at working density: peak modal gain 20.48 cm^-1
  radiative rate 1.298e+20 cm^-2 s^-1, lifetime 15.41 ns
  low-density B = 5.370e-05 cm^2/s
  transparency density 6.1993e+11 cm^-2
  radiative transparency current 2.769 A/cm^2
  density for 5 cm^-1 gain 8.065e+11 cm^-2
1 nm spacer: centre distance 4.5 nm, O2 = 0.0422
  at working density: peak modal gain 7.57 cm^-1
  radiative rate 4.802e+19 cm^-2 s^-1, lifetime 41.65 ns
  low-density B = 1.985e-05 cm^2/s
  transparency density 6.1993e+11 cm^-2
  radiative transparency current 1.024 A/cm^2
  density for 5 cm^-1 gain 1.279e+12 cm^-2
Closed transparency solution u = 2.1479, n = 6.1919e+11 cm^-2
Control, hole mass 0.05: n_tr = 3.749e+11 cm^-2
Control, hole spacing 20 meV: n_tr = 7.288e+11 cm^-2
Charge bending, touching wells:
  at transparency: shift 18.2 meV, O2 0.1310
  at working density: shift 53.6 meV, O2 0.1734
  n_tr with bent-well hole spacing 6.1997e+11 cm^-2
Finished gain spectrum convolved with Lorentzian, half width 5 meV, zero at edge photon (spread between wells is an artefact of this shortcut):
  concentric: 7.2772e+11 cm^-2
  touching: 7.3417e+11 cm^-2
  1 nm spacer: 7.3562e+11 cm^-2
Rough uniform nonparabolic mass factor 1.305: n_tr = 7.221e+11 cm^-2
At 350 K: n_tr = 7.244e+11 cm^-2
Electrons in 100 nm barrier at working density 3.97e+10 cm^-2
Auger current at transparency, charge separation ignored: 7.79 A/cm^2 (rough C 1e-28 cm^6/s)
Grid 0.1 to 0.05 nm: edge 0.150 meV, touching O2 0.053 %
OK
```
